# Why a Weak Magnetic Field Halves the Variance of Conductance Fluctuations: verification in Python

```python
"""
Result under test: for a diffusive two-terminal conductor the disorder
covariance of the conductance at fields B1, B2 is
    cov(B1, B2) = K(B1 - B2) + K(B1 + B2)      (diffuson + Cooperon)
so var G(B) = K(0) + K(2B): a field that kills K(2B) halves the variance.
K(b) is proportional to Tr Lambda_b^-2, Lambda_b = (-i grad - e b A1/hbar)^2,
zero at the leads, zero normal derivative at the edges; f(b) = K(b)/K(0).
Lattice part: hopping = 1, lattice spacing = 1, field given as the phase
e B a^2/hbar per cell, conductance in e^2/h for one spin.
Device part: SI inside, engineering units in the printout.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

# ---------- ladder operator on a grid, and its thin-wire limit ----------
def ladder_trace(nx, ny, phase, mass=0.0):
    """Tr Lambda^-2 on nx by ny sites; leads lie one spacing outside."""
    y = np.arange(ny) - (ny - 1) / 2
    lap_y = 2 * np.eye(ny) - np.eye(ny, k=1) - np.eye(ny, k=-1)
    lap_y[0, 0] -= 1
    lap_y[-1, -1] -= 1
    hop = np.kron(np.eye(nx, k=1), np.diag(np.exp(1j * phase * y)))
    op = (2 + mass) * np.eye(nx * ny) + np.kron(np.eye(nx), lap_y)
    op = op - hop - hop.conj().T
    return np.sum(np.abs(np.linalg.inv(op)) ** 2)


def thin_wire_f(kappa):
    """Closed form of 90 * sum_n (pi^2 n^2 + kappa^2)^-2."""
    return 90 * (1 / (4 * kappa**3 * np.tanh(kappa))
                 + 1 / (4 * kappa**2 * np.sinh(kappa)**2)
                 - 1 / (2 * kappa**4))


thin_nx, thin_ny, kappa_test = 149, 10, 3.0
thin_phase = kappa_test * np.sqrt(12) / ((thin_nx + 1) * thin_ny)
thin_numeric = (ladder_trace(thin_nx, thin_ny, thin_phase)
                / ladder_trace(thin_nx, thin_ny, 0.0))
thin_formula = thin_wire_f(kappa_test)
# finite width/length ratio and ten sites across allow a few per cent
assert abs(thin_numeric / thin_formula - 1) < 0.05

# ---------- microscopic conductance of disordered lattice wires ----------
width, length, energy, disorder = 16, 40, -1.0, 1.8
mode = np.arange(1, width + 1)
chi = np.sqrt(2 / (width + 1)) * np.sin(
    np.pi * np.outer(mode, mode) / (width + 1))
z = (energy + 2 * np.cos(np.pi * mode / (width + 1))) / 2
is_open = np.abs(z) < 1
root = np.sqrt(np.abs(1 - z**2))
self_modes = np.where(is_open, z - 1j * root, z - np.sign(z) * root)
self_energy = (chi * self_modes) @ chi.T
injector = chi[:, is_open] * np.sqrt(2 * root[is_open])
channels = int(is_open.sum())
slice_matrix = (energy * np.eye(width)
                + np.eye(width, k=1) + np.eye(width, k=-1))
heights = np.arange(width) - (width - 1) / 2
diag = np.arange(width)


def conductance(onsite, phase):
    """Transmission sum for a batch; onsite has shape (batch, length, width)."""
    hop = np.exp(1j * phase * heights)
    hop_pair = hop[:, None] * hop.conj()[None, :]
    for x in range(onsite.shape[1]):
        inverse = np.repeat(slice_matrix[None].astype(complex),
                            onsite.shape[0], axis=0)
        inverse[:, diag, diag] -= onsite[:, x, :]
        if x == 0:
            inverse -= self_energy
        else:
            inverse -= hop_pair * green
        if x == onsite.shape[1] - 1:
            inverse -= self_energy
        green = np.linalg.inv(inverse)
        if x == 0:
            link = green
        else:
            link = -green @ (hop[:, None] * link)
    amplitude = injector.T @ link @ injector
    return np.sum(np.abs(amplitude) ** 2, axis=(1, 2))


rng = np.random.default_rng(20)
clean = conductance(np.zeros((1, length, width)), 0.0)[0]
assert abs(clean - channels) < 1e-8
trial = disorder * (rng.random((20, length, width)) - 0.5)
plus, minus = conductance(trial, 0.03), conductance(trial, -0.03)
reciprocity_error = np.max(np.abs(plus - minus))
assert reciprocity_error < 1e-8
assert np.max(np.abs(plus - conductance(trial, 0.0))) > 0.05

phases = np.array([0.0, 0.015, 0.03, 0.06])
batches, batch_size = 10, 100
data = []
for _ in range(batches):
    onsite = disorder * (rng.random((batch_size, length, width)) - 0.5)
    data.append(np.column_stack([conductance(onsite, p) for p in phases]))
data = np.concatenate(data)
samples = len(data)


def statistics(values):
    cov = np.cov(values.T)
    scaled = cov / cov[0, 0]
    sum_rule = np.array([scaled[i, i] - 0.5 * (1 + scaled[0, i + 1])
                         for i in (1, 2)])
    return scaled, sum_rule, cov[0, 0] / cov[3, 3]


scaled, sum_rule, halving = statistics(data)
boot = [statistics(data[rng.integers(0, samples, samples)])
        for _ in range(300)]
scaled_err = np.std([b[0] for b in boot], axis=0)
sum_err = np.std([b[1] for b in boot], axis=0)
halving_err = np.std([b[2] for b in boot])

# prediction from the ladder operator on the same lattice
zero_trace = ladder_trace(length, width, 0.0)
cache = {}


def lattice_f(phase):
    key = round(abs(phase), 6)
    if key not in cache:
        cache[key] = ladder_trace(length, width, key) / zero_trace
    return cache[key]


predicted = np.array([[0.5 * (lattice_f(p - q) + lattice_f(p + q))
                       for q in phases] for p in phases])
# The ladder operator needs a small field phase through an area of one mean
# free path squared. That fails here, and g is only a few, so
# the ladder theory is allowed 0.15 beyond three statistical errors.
assert np.all(np.abs(scaled - predicted) < 0.15 + 3 * scaled_err)
# The sum rule uses no ladder calculation; 0.10 allows for 1/g corrections.
assert np.all(np.abs(sum_rule) < 0.10 + 3 * sum_err)
halving_predicted = 1 / predicted[3, 3]
assert abs(halving - halving_predicted) < 0.25 + 3 * halving_err
assert halving - 1 > 4 * halving_err
mean_g = data.mean(axis=0)
rise = data[:, 3] - data[:, 0]
rise_err = rise.std() / np.sqrt(samples)
assert rise.mean() > 4 * rise_err
lattice_mfp = (2 / np.pi) * length * mean_g[3] / (channels - mean_g[3])

# ---------- device example: rough values for an n-type GaAs channel ----------
e, hbar, kB = const.e, const.hbar, const.k
density, mobility = 6e15, 1.2            # m^-2, m^2/Vs
dev_width, dev_length = 800e-9, 2400e-9  # m
mass_eff, g_factor = 0.067 * const.m_e, 0.44
temperature, phase_length = 0.05, 5e-6   # K, m
spin_orbit = 0.3e-3 * e * 1e-9           # J m, linear spin splitting strength

k_fermi = np.sqrt(2 * np.pi * density)
mfp = hbar * k_fermi * mobility / e
diffusion = hbar * k_fermi / mass_eff * mfp / 2
g_spin = k_fermi * mfp / 2 * dev_width / dev_length
gap = np.pi**2 * hbar * diffusion / dev_length**2
fermi_energy = (hbar * k_fermi)**2 / (2 * mass_eff)
flux_field = const.h / e / (dev_width * dev_length)


def device_f(field, ny=16, mass_length=None):
    """Cooperon share K(2B)/K(0) at field B in tesla."""
    nx = int(round(ny * dev_length / dev_width)) - 1
    step = dev_width / ny
    mass = 0.0 if mass_length is None else (step / mass_length)**2
    phase = e * 2 * field * step**2 / hbar
    return ladder_trace(nx, ny, phase, mass) / ladder_trace(nx, ny, 0.0, mass)


fields = np.array([0.2, 0.5, 1.0, 2.0, 5.0, 10.0]) * 1e-3
shares = np.array([device_f(b) for b in fields])
assert np.all(np.diff(shares) < 0)
field_ten = brentq(lambda b: device_f(b) - 0.1, 1e-4, 2e-2, xtol=1e-6)
top = fields[-1]
fine_share = device_f(top, ny=24)
assert abs(fine_share - shares[-1]) < 0.01
dephased_share = device_f(top, mass_length=phase_length)
dephase_drop = (ladder_trace(47, 16, 0.0, (dev_width / 16 / phase_length)**2)
                / ladder_trace(47, 16, 0.0))
zeeman = g_factor * const.physical_constants["Bohr magneton"][0] * top
so_length = hbar**2 / (2 * mass_eff * spin_orbit)

# ---------- printout ----------
print(f"thin wire, kappa = {kappa_test:.1f}: f grid {thin_numeric:.4f},"
      f" closed form {thin_formula:.4f}")
print(f"lattice wire: width {width}, length {length} sites,"
      f" energy {energy}, disorder width {disorder} (hopping units)")
print(f"open channels {channels}, clean conductance {clean:.6f} e^2/h")
print(f"samples {samples}, mean free path about {lattice_mfp:.1f} sites")
print(f"largest |G(B)-G(-B)| = {reciprocity_error:.1e} e^2/h")
for i, p in enumerate(phases):
    print(f"phase/cell {p:.3f} rad: mean G {mean_g[i]:.3f} e^2/h,"
          f" var G {data[:, i].var(ddof=1):.4f} (e^2/h)^2")
print(f"rise of mean G, 0 to {phases[3]} rad:"
      f" {rise.mean():.3f} +- {rise_err:.3f} e^2/h")
print("covariance / var G(0): phases, measured, error, ladder theory")
for i in range(4):
    for j in range(i, 4):
        if j > 0:
            print(f"  {phases[i]:.3f} {phases[j]:.3f}  {scaled[i, j]:.3f}"
                  f"  {scaled_err[i, j]:.3f}  {predicted[i, j]:.3f}")
for i in (0, 1):
    print(f"sum-rule residual / var G(0) at {phases[i + 1]:.3f} rad:"
          f" {sum_rule[i]:.3f} +- {sum_err[i]:.3f}")
print(f"var G(0)/var G({phases[3]} rad) = {halving:.2f} +- {halving_err:.2f},"
      f" ladder theory {halving_predicted:.2f}")
print(f"device: density {density * 1e-4:.1e} cm^-2,"
      f" mobility {mobility * 1e4:.0f} cm2/Vs")
print(f"width {dev_width * 1e9:.0f} nm, length {dev_length * 1e9:.0f} nm,"
      f" temperature {temperature * 1e3:.0f} mK")
print(f"mass {mass_eff / const.m_e:.3f} m_e, |g-factor| {g_factor}")
print(f"mean free path {mfp * 1e9:.0f} nm, D {diffusion * 1e4:.0f} cm2/s")
print(f"Fermi energy {fermi_energy / e * 1e3:.1f} meV,"
      f" G per spin {g_spin:.2f} e^2/h")
print(f"diffusion gap pi^2 hbar D/L^2 = {gap / e * 1e6:.1f} ueV")
print(f"field of one h/e through the channel {flux_field * 1e3:.2f} mT")
print("B (mT), Cooperon share f(2B), thin-wire f, var G(B)/var G(0)")
for b, share in zip(fields, shares):
    kappa = e * 2 * b * dev_width * dev_length / hbar / np.sqrt(12)
    print(f"  {b * 1e3:5.1f}  {share:.3f}  {thin_wire_f(kappa):.3f}"
          f"  {(1 + share) / 2:.3f}")
print(f"Cooperon share 10% at B = {field_ten * 1e3:.2f} mT"
      f" = {field_ten * 1e4:.1f} gauss")
print(f"finer grid, share at {top * 1e3:.0f} mT: {fine_share:.4f}")
print(f"neglected, at {top * 1e3:.0f} mT: omega_c tau {mobility * top:.3f},"
      f" Zeeman/gap {zeeman / gap:.4f}")
print(f"neglected: kT/gap {kB * temperature / gap:.3f},"
      f" 1/g {1 / g_spin:.2f}, mfp/width {mfp / dev_width:.2f}")
print(f"dephasing length {phase_length * 1e6:.1f} um: K(0) times"
      f" {dephase_drop:.3f}, var ratio {(1 + dephased_share) / 2:.3f}")
print(f"spin-orbit strength {spin_orbit / e * 1e12:.2f} meV nm:"
      f" spin-orbit length {so_length * 1e6:.2f} um")
print("tests ok")
```

Output:

```
thin wire, kappa = 3.0: f grid 0.3152, closed form 0.3068
lattice wire: width 16, length 40 sites, energy -1.0, disorder width 1.8 (hopping units)
open channels 11, clean conductance 11.000000 e^2/h
samples 1000, mean free path about 8.0 sites
largest |G(B)-G(-B)| = 8.9e-15 e^2/h
phase/cell 0.000 rad: mean G 2.577 e^2/h, var G 0.1475 (e^2/h)^2
phase/cell 0.015 rad: mean G 2.657 e^2/h, var G 0.1035 (e^2/h)^2
phase/cell 0.030 rad: mean G 2.673 e^2/h, var G 0.0925 (e^2/h)^2
phase/cell 0.060 rad: mean G 2.639 e^2/h, var G 0.0933 (e^2/h)^2
rise of mean G, 0 to 0.06 rad: 0.062 +- 0.012 e^2/h
covariance / var G(0): phases, measured, error, ladder theory
  0.000 0.015  0.657  0.016  0.497
  0.000 0.030  0.403  0.021  0.218
  0.000 0.060  0.307  0.024  0.101
  0.015 0.015  0.702  0.027  0.609
  0.015 0.030  0.458  0.023  0.317
  0.015 0.060  0.296  0.022  0.109
  0.030 0.030  0.627  0.032  0.551
  0.030 0.060  0.334  0.023  0.142
  0.060 0.060  0.633  0.035  0.524
sum-rule residual / var G(0) at 0.015 rad: 0.000 +- 0.026
sum-rule residual / var G(0) at 0.030 rad: -0.027 +- 0.032
var G(0)/var G(0.06 rad) = 1.58 +- 0.09, ladder theory 1.91
device: density 6.0e+11 cm^-2, mobility 12000 cm2/Vs
width 800 nm, length 2400 nm, temperature 50 mK
mass 0.067 m_e, |g-factor| 0.44
mean free path 153 nm, D 257 cm2/s
Fermi energy 21.4 meV, G per spin 4.96 e^2/h
diffusion gap pi^2 hbar D/L^2 = 29.0 ueV
field of one h/e through the channel 2.15 mT
B (mT), Cooperon share f(2B), thin-wire f, var G(B)/var G(0)
    0.2  0.985  0.979  0.993
    0.5  0.913  0.878  0.956
    1.0  0.717  0.625  0.859
    2.0  0.374  0.250  0.687
    5.0  0.112  0.029  0.556
   10.0  0.052  0.004  0.526
Cooperon share 10% at B = 5.51 mT = 55.1 gauss
finer grid, share at 10 mT: 0.0510
neglected, at 10 mT: omega_c tau 0.012, Zeeman/gap 0.0088
neglected: kT/gap 0.149, 1/g 0.20, mfp/width 0.19
dephasing length 5.0 um: K(0) times 0.959, var ratio 0.527
spin-orbit strength 0.30 meV nm: spin-orbit length 1.90 um
tests ok
```
